# Substrate steps and antiphase boundaries in GaAs on Si(001): a numerical check

```python
"""
Result under test: GaAs grown on Si(001) with the same first species (As) on
every terrace has an antiphase boundary (APB) at a substrate step if and only
if the step is an odd number of atomic layers high.

Symbols: a = cubic lattice parameter; one atomic layer = a/4.
x, y, z = cubic coordinates in units of a/4.
u = (x+y)/2 and v = (x-y)/2 run along [110] and [1-10], unit a/(2 sqrt 2).
A wrong bond joins two film atoms of the same element (Ga-Ga or As-As).
"""
from itertools import product
import numpy as np
from scipy import constants as const

NU, NV, NZ = 48, 4, 40          # periodic in u and v, NZ atomic layers
rng = np.random.default_rng(7)
OTHER = {"As": "Ga", "Ga": "As"}


def on_fcc(x, y, z):
    return x % 2 == 0 and y % 2 == 0 and z % 2 == 0 and (x + y + z) % 4 == 0


def sublattice(x, y, z):
    """+1 or -1 on the two fcc sublattices of diamond, 0 off the crystal."""
    if on_fcc(x, y, z):
        return 1
    return -1 if on_fcc(x - 1, y - 1, z - 1) else 0


# Crystal sites and nearest neighbours (distance sqrt(3) in units of a/4)
sites = [(u, v, z) for z in range(NZ) for u in range(NU) for v in range(NV)
         if sublattice(u + v, u - v, z)]
up, down = {}, {}
for (u, v, z) in sites:
    above, below = [], []
    for dx, dy, dz in product((1, -1), repeat=3):
        if sublattice(u + v + dx, u - v + dy, z + dz):
            neighbour = ((u + (dx + dy) // 2) % NU,
                         (v + (dx - dy) // 2) % NV, z + dz)
            (above if dz > 0 else below).append(neighbour)
    assert len(above) == 2 and len(below) == 2
    up[(u, v, z)], down[(u, v, z)] = above, below


def grow(height):
    """Alternate As and Ga pulses; a site fills if both atoms below exist.
    height[u] is the top Si layer. No sublattice or domain label is used."""
    atom = {s: "Si" for s in sites if s[2] <= height[s[0]]}
    empty = [s for s in sites if s not in atom]
    element = "As"
    while empty:
        ready = [s for s in empty if all(n in atom for n in down[s])]
        assert ready
        atom.update((s, element) for s in ready)
        empty = [s for s in empty if s not in atom]
        element = OTHER[element]
    return atom


def wrong_bonds(atom, z_low=0, z_high=NZ - 1):
    """List (element, lower site) of like-atom film bonds in a height window."""
    return [(atom[s], s) for s in atom
            if z_low <= s[2] < z_high and atom[s] != "Si"
            for n in up[s] if atom[n] == atom[s]]


def tally(bonds):
    return {e: sum(b[0] == e for b in bonds) for e in ("As", "Ga")}


def strip(base, step, left=10, right=30):
    """Raised terrace between two opposite steps of the given height."""
    height = np.full(NU, base)
    height[left:right] += step
    return height


# Film grown by pulses over steps of one to four layers, both terrace types
grown = {(b, m): grow(strip(b, m)) for b in (0, 1) for m in (1, 2, 3, 4)}
grown_count = {key: len(wrong_bonds(film)) for key, film in grown.items()}
for (base, step), count in grown_count.items():
    assert (count > 0) == (step % 2 == 1), (base, step, count)


def column(atom, u_low, u_high):
    """Element of each of the layers z = 1..6 well inside one terrace."""
    result = []
    for z in range(1, 7):
        found = {atom[s] for s in sites if s[2] == z and u_low <= s[0] < u_high}
        assert len(found) == 1
        result.append(found.pop())
    return " ".join(result)


# Films with a prescribed domain shape: species counted from the own terrace
def labelled_film(is_upper, base, step, first_upper="As"):
    atom = {}
    for s in sites:
        if s[2] > base + step:
            layer = s[2] - base - (step if is_upper[s] else 0)
            first = first_upper if is_upper[s] else "As"
            atom[s] = first if layer % 2 == 1 else OTHER[first]
    return atom


shift = rng.integers(-4, 5, size=(NV, NZ))
rough = {s: bool(10 <= s[0] - shift[s[1], s[2]] < 30) for s in sites}
rough_count = {}
for base, step in product((0, 1), (1, 2, 3, 4)):
    film = labelled_film(rough, base, step)
    crossing = sum(rough[s] != rough[n] for s in film if s[2] < NZ - 1
                   for n in up[s])
    rough_count[base, step] = (len(wrong_bonds(film)), crossing)
    assert crossing > 0
    assert len(wrong_bonds(film)) == (crossing if step % 2 else 0)
# Control: opposite first species on the two sides reverses the rule
control = {m: len(wrong_bonds(labelled_film(rough, 0, m, "Ga")))
           for m in (1, 2)}
assert control[1] == 0 and control[2] > 0


# Symmetry: which maps carry zinc blende onto its species-exchanged partner?
def count_maps(rotate, sign):
    cell = list(product(range(4), repeat=3))
    total = 0
    for t in cell:
        total += all(
            sublattice(*(np.array((-y, x, z) if rotate else (x, y, z)) + t))
            == sign * sublattice(x, y, z) for x, y, z in cell)
    return total


exchange_by_translation = count_maps(False, -1)
exchange_by_rotation = count_maps(True, -1)
assert exchange_by_translation == 0 and exchange_by_rotation > 0
for burgers in ((2, 2, 0), (2, 0, 2), (0, 2, 2), (2, -2, 0)):
    assert all(sublattice(*(np.array(p) + burgers)) == sublattice(*p)
               for p in product(range(4), repeat=3))

# Lattice parameters in nm
a_si = const.value("lattice parameter of silicon") / const.nano
a_film = 0.565                  # GaAs, rough typical value
row_unit = a_film / (2 * np.sqrt(2))

# Wrong-bond density of a vertical (110) boundary
flat = {s: 10 <= s[0] < 30 for s in sites}
flat_kinds = tally(wrong_bonds(labelled_film(flat, 0, 1), 2, 18))
flat_area = 2 * (NV * row_unit) * (16 * a_film / 4)
density_110 = sum(flat_kinds.values()) / flat_area
assert np.isclose(density_110, 2 * np.sqrt(2) / a_film**2, rtol=1e-10)
assert flat_kinds["As"] == flat_kinds["Ga"]

# Boundary made by pulse growth: inclination, density, kind and closure.
# Steps run along v here; inclination and bond kind depend on step direction.
slope_kinds, closure_layers = {}, {}
for base in (0, 1):
    film = grown[base, 1]
    window = wrong_bonds(film, 4, 12)
    left_edge = [s for _, s in window if s[0] < 20]
    du_dz = np.polyfit([s[2] for s in left_edge],
                       [s[0] for s in left_edge], 1)[0]
    angle = np.arctan2(a_film / 4, du_dz * row_unit)
    assert np.isclose(angle, np.arccos(1 / np.sqrt(3)), atol=1e-8)
    slant_area = 2 * (NV * row_unit) * (8 * a_film / 4) / np.sin(angle)
    density_111 = len(window) / slant_area
    assert np.isclose(density_111, 4 / (np.sqrt(3) * a_film**2), rtol=1e-8)
    slope_kinds[base] = tally(window)
    assert min(slope_kinds[base].values()) == 0
    last = max(s[2] for _, s in wrong_bonds(film))
    closure_layers[base] = last - (base + 1)
    predicted_layers = 20 * row_unit / np.sqrt(2) / (a_film / 4)
    # closure is counted to the lower atom of the last wrong bond, and
    # terrace edges are defined only to about one atomic row on each side
    assert abs(closure_layers[base] - predicted_layers) <= 3
assert slope_kinds[0] != slope_kinds[1]

# Under this pulse rule the boundaries of two like single steps alternate
# between As-As and Ga-Ga and stay apart; those of two opposite steps close.
# {111} boundaries all of one kind would meet at successive like steps too.
stairs = np.zeros(NU, dtype=int)
stairs[6:12], stairs[12:36] = 1, 2
like_steps = tally(wrong_bonds(grow(stairs), 12, 16))
opposite_steps = tally(wrong_bonds(grow(strip(0, 1, 6, 12)), 12, 16))
assert like_steps["As"] == like_steps["Ga"] > 0
assert sum(opposite_steps.values()) == 0

# Worked example: terrace widths on two wafers
miscut_single, miscut_double = 0.1, 4.0             # degrees
width_single = a_si / 4 / np.tan(miscut_single * const.degree)
width_double = a_si / 2 / np.tan(miscut_double * const.degree)
island = 20.0                                      # nm
closure_height = island / np.sqrt(2)


# Imperfect wafers: split double steps, or terraces with a wrong first species
def sampled_apb_per_double_step(split_prob, error_prob, n=1_000_000):
    split = rng.random(n) < split_prob
    steps = np.repeat(np.where(split, 1, 2), 1 + split)
    height = np.cumsum(steps)
    wrong_start = rng.random(height.size) < error_prob
    layer = 4 * n - height                         # one common high plane
    is_arsenic = (layer % 2 == 1) ^ wrong_start
    return np.count_nonzero(is_arsenic[1:] != is_arsenic[:-1]) / n


fault = 0.01
split_rate, start_rate = 2 * fault, 2 * fault * (1 - fault)
split_sample = sampled_apb_per_double_step(fault, 0.0)
start_sample = sampled_apb_per_double_step(0.0, fault)
# sampling error is about 1 percent; 6 percent is a safe bound
assert abs(split_sample / split_rate - 1) < 0.06
assert abs(start_sample / start_rate - 1) < 0.06

# Other neglected effects
misfit = a_film / a_si - 1
expansion_film, expansion_si, heating = 6e-6, 3e-6, 600.0   # rough, 1/K and K
misfit_hot = (a_film * (1 + expansion_film * heating)
              / (a_si * (1 + expansion_si * heating)) - 1)
row_film, row_si = a_film / np.sqrt(2), a_si / np.sqrt(2)
dislocation_spacing = row_film * row_si / (row_film - row_si)
offset_single = (a_film - a_si) / 4
layers_to_half = 0.5 / (1 - a_si / a_film)
assert 2 * offset_single < 0.5 * a_film / 4

print("Layers z=1..6 over lower terrace:", column(grown[0, 1], 38, 42))
print("Same layers, upper side of single step:", column(grown[0, 1], 18, 22))
print("Same layers, upper side of double step:", column(grown[0, 2], 18, 22))
for m in (1, 2, 3, 4):
    print(f"Step of {m} layers: wrong bonds in pulse-grown film, two terrace"
          f" types: {grown_count[0, m]}, {grown_count[1, m]}")
for m in (1, 2):
    print(f"Rough boundary, step of {m}: wrong bonds {rough_count[0, m][0]}"
          f" of {rough_count[0, m][1]} crossing bonds")
print("Control, opposite first species: wrong bonds for steps of 1, 2 layers:",
      control[1], control[2])
print("Translations (of 64 tried) that exchange Ga and As:",
      exchange_by_translation)
print("90-degree rotations plus translation that do so:", exchange_by_rotation)
print(f"Si lattice parameter: {a_si:.4f} nm")
print(f"GaAs lattice parameter (rough): {a_film:.3f} nm")
print(f"Si single-step height: {a_si / 4:.4f} nm")
print(f"Si double-step height: {a_si / 2:.4f} nm")
print(f"Miscut of wafer with single steps: {miscut_single:.1f} degrees")
print(f"Its terrace width = APB spacing at the interface: {width_single:.1f} nm")
print(f"Miscut of wafer with double steps: {miscut_double:.1f} degrees")
print(f"Its terrace width (no APB): {width_double:.2f} nm")
print(f"Wrong bonds on vertical (110) APB: {density_110:.2f} per nm^2")
print("  sample count As-As, Ga-Ga:", flat_kinds["As"], flat_kinds["Ga"])
print(f"Wrong bonds on {{111}} APB: {density_111:.2f} per nm^2")
for b in (0, 1):
    print(f"  terrace type {b}, sample count As-As, Ga-Ga:",
          slope_kinds[b]["As"], slope_kinds[b]["Ga"])
print(f"Inclination of pulse-grown APB to (001), steps along v: {np.degrees(angle):.2f} degrees")
print(f"Closure in simulation: {closure_layers[0]} and {closure_layers[1]}"
      f" layers; formula {predicted_layers:.1f} layers")
print(f"Raised terrace {island:.0f} nm wide closes at: {closure_height:.1f} nm")
print("Narrow terrace between like steps, As-As and Ga-Ga in layers 12-15:",
      like_steps["As"], like_steps["Ga"])
print("Same width between opposite steps, wrong bonds there:",
      sum(opposite_steps.values()))
print(f"Assumed fault fraction: {fault:.2f}")
print(f"APBs per double step, split steps: formula {split_rate:.4f},"
      f" sampled {split_sample:.4f}")
print(f"  mean APB spacing at the interface: {width_double / split_rate:.0f} nm")
print(f"APBs per double step, wrong first species: formula {start_rate:.4f},"
      f" sampled {start_sample:.4f}")
print(f"  mean APB spacing at the interface: {width_double / start_rate:.0f} nm")
print(f"Lattice misfit at room temperature: {100 * misfit:.2f} percent")
print(f"Rough expansion coefficients GaAs, Si: {expansion_film:.0e},"
      f" {expansion_si:.0e} per K")
print(f"Heating to growth temperature: {heating:.0f} K")
print(f"Lattice misfit when hot: {100 * misfit_hot:.2f} percent")
print(f"Misfit-dislocation spacing, relaxed film, in-plane edge type: {dislocation_spacing:.1f} nm")
print(f"Height mismatch at single step, fully relaxed film: {offset_single:.4f} nm")
print(f"Height mismatch at double step, fully relaxed film: {2 * offset_single:.4f} nm")
print(f"Step height for half-layer mismatch, fully relaxed film: {layers_to_half:.1f} layers")
print("done: every assertion held")
```

Running it gives:

```
Layers z=1..6 over lower terrace: As Ga As Ga As Ga
Same layers, upper side of single step: Si As Ga As Ga As
Same layers, upper side of double step: Si Si As Ga As Ga
Step of 1 layers: wrong bonds in pulse-grown film, two terrace types: 40, 36
Step of 2 layers: wrong bonds in pulse-grown film, two terrace types: 0, 0
Step of 3 layers: wrong bonds in pulse-grown film, two terrace types: 40, 36
Step of 4 layers: wrong bonds in pulse-grown film, two terrace types: 0, 0
Rough boundary, step of 1: wrong bonds 440 of 440 crossing bonds
Rough boundary, step of 2: wrong bonds 0 of 428 crossing bonds
Control, opposite first species: wrong bonds for steps of 1, 2 layers: 0 428
Translations (of 64 tried) that exchange Ga and As: 0
90-degree rotations plus translation that do so: 4
Si lattice parameter: 0.5431 nm
GaAs lattice parameter (rough): 0.565 nm
Si single-step height: 0.1358 nm
Si double-step height: 0.2716 nm
Miscut of wafer with single steps: 0.1 degrees
Its terrace width = APB spacing at the interface: 77.8 nm
Miscut of wafer with double steps: 4.0 degrees
Its terrace width (no APB): 3.88 nm
Wrong bonds on vertical (110) APB: 8.86 per nm^2
  sample count As-As, Ga-Ga: 16 16
Wrong bonds on {111} APB: 7.23 per nm^2
  terrace type 0, sample count As-As, Ga-Ga: 16 0
  terrace type 1, sample count As-As, Ga-Ga: 0 16
Inclination of pulse-grown APB to (001), steps along v: 54.74 degrees
Closure in simulation: 19 and 18 layers; formula 20.0 layers
Raised terrace 20 nm wide closes at: 14.1 nm
Narrow terrace between like steps, As-As and Ga-Ga in layers 12-15: 4 4
Same width between opposite steps, wrong bonds there: 0
Assumed fault fraction: 0.01
APBs per double step, split steps: formula 0.0200, sampled 0.0199
  mean APB spacing at the interface: 194 nm
APBs per double step, wrong first species: formula 0.0198, sampled 0.0199
  mean APB spacing at the interface: 196 nm
Lattice misfit at room temperature: 4.03 percent
Rough expansion coefficients GaAs, Si: 6e-06, 3e-06 per K
Heating to growth temperature: 600 K
Lattice misfit when hot: 4.22 percent
Misfit-dislocation spacing, relaxed film, in-plane edge type: 9.9 nm
Height mismatch at single step, fully relaxed film: 0.0055 nm
Height mismatch at double step, fully relaxed film: 0.0109 nm
Step height for half-layer mismatch, fully relaxed film: 12.9 layers
done: every assertion held
```
